# Depth of ions implanted by a cosine-law flux

## Setting

Ions of a single energy strike the flat surface $z=0$ of an amorphous, uniform target that fills $z>0$. Depth $z$ is measured inward along the surface normal. An ion arrives at angle $\theta$ to the inward normal, and $\mu=\cos\theta$.

For normal incidence the stopping points have mean depth $R_p$, the projected range. Their variance along the incident direction is $\sigma_L^2$, and their variance along any **one** perpendicular axis is $\sigma_T^2$. The mean square radial distance from the incident line is therefore $2\sigma_T^2$. Until part (e), stopping points are counted as if the medium continued above $z=0$. This is the meaning given here to negligible surface escape.

## Part (a): the arriving directions

**Question.** The ions come from a uniform, isotropic field. Find the probability density of $\mu$ for the ions that arrive at the surface, and from it the mean, mean square and variance of $\mu$.

**Model answer.** Let the field contain $n$ ions per unit volume, all of speed $v$. The density of ions moving into the solid angle $d\Omega$ is $n\,d\Omega/4\pi$. Those that reach a surface area $A$ within a time $dt$ fill a slanted cylinder of base $A$ and length $v\,dt$. Its height is $v\cos\theta\,dt$, so its volume is $Av\cos\theta\,dt$. The number arriving is

$$
dN=\frac{n\,d\Omega}{4\pi}\,A v\cos\theta\,dt .
$$

This is the cosine law: arrivals per unit **surface** area are proportional to $\cos\theta\,d\Omega$. The cosine is the geometrical factor by which an inclined surface intercepts less of a beam.

Integrating over azimuth gives $d\Omega=2\pi\sin\theta\,d\theta$, which is $2\pi\,d\mu$ in magnitude. Hence $p(\mu)=C\mu$ for $0\le\mu\le1$, and normalization requires

$$
1=C\int_0^1\mu\,d\mu=\frac C2,\qquad\text{so}\qquad p(\mu)=2\mu .
$$

The moments follow:

$$
\langle\mu\rangle=\int_0^1 2\mu^2d\mu=\frac23,\qquad
\langle\mu^2\rangle=\int_0^1 2\mu^3d\mu=\frac12,
$$

$$
\operatorname{Var}\mu=\frac12-\left(\frac23\right)^2=\frac{9-8}{18}=\frac1{18}.
$$

As a numerical test, particles with isotropic velocities and uniformly distributed heights were allowed to cross a plane. For 150 000 arrivals the mean cosine was 0.6669 and the mean square 0.5004.

Equal weight for equal solid angle would give $p(\mu)=1$ and $\langle\mu\rangle=1/2$. That describes the directions of ions present in the field and moving inward, not the directions of ions that arrive: grazing ions are present in equal number but reach the surface less often.

## Part (b): one angle of incidence

**Question.** Find the mean and variance of the depth for a fixed $\mu$. State where the symmetry of the target is used.

**Model answer.** Take the $x$ axis along the surface, in the plane of incidence. The incident direction is

$$
\mathbf e=(\sin\theta,\,0,\,\cos\theta).
$$

Two unit vectors perpendicular to it, and to each other, are

$$
\mathbf f=(-\cos\theta,\,0,\,\sin\theta),\qquad \mathbf g=(0,\,1,\,0).
$$

Write the displacement from entry point to stopping point as $X\mathbf e+Y\mathbf f+W\mathbf g$. Its $z$ component is

$$
z=\mu X+\nu Y,\qquad \nu=\sin\theta=\sqrt{1-\mu^2}.
$$

The displacement $W$ is parallel to the surface and does not affect the depth. This is why the single-axis variance enters, and not the radial one.

In an unbounded amorphous medium, the ion cannot distinguish one azimuth about $\mathbf e$ from another, nor does it know how the surface is inclined. The distribution of $(X,Y,W)$ is thus the one found at normal incidence:

$$
\langle X\rangle=R_p,\qquad \operatorname{Var}X=\sigma_L^2,\qquad \langle Y^2\rangle=\sigma_T^2 .
$$

A half-turn about $\mathbf e$ changes $Y$ to $-Y$ and leaves $X$ alone. Since it leaves the distribution unchanged, $\langle Y\rangle=-\langle Y\rangle$ and $\langle XY\rangle=-\langle XY\rangle$, so both averages vanish. The variables need not be independent. An ion that is strongly deflected may well have both a large $|Y|$ and a small $X$; the positive and negative $Y$ still cancel in $\langle XY\rangle$.

The mean depth is

$$
\langle z\rangle_\mu=\mu\langle X\rangle+\nu\langle Y\rangle=\mu R_p .
$$

For the mean square, expand before averaging:

$$
\langle z^2\rangle_\mu=\mu^2\langle X^2\rangle+2\mu\nu\langle XY\rangle+\nu^2\langle Y^2\rangle
=\mu^2(R_p^2+\sigma_L^2)+(1-\mu^2)\sigma_T^2 .
$$

Subtracting $\mu^2R_p^2$ leaves

$$
\operatorname{Var}(z|\mu)=\mu^2\sigma_L^2+(1-\mu^2)\sigma_T^2 .
$$

At normal incidence this is $\sigma_L^2$, as it must be. Towards grazing incidence it tends to $\sigma_T^2$, because the lateral axis then points along the depth.

A three-dimensional random walk provides a test. Its direction is changed at random at each step, more strongly towards the end of the path, and the total path length varies from ion to ion. At normal incidence, 150 000 walks gave $R_p=601.6$ nm, $\sigma_L=106.8$ nm and $\sigma_T=118.4$ nm. For $60^\circ$, where $\mu=1/2$, the formulas predict a mean of 300.8 nm and a standard deviation of

$$
\sqrt{\tfrac14(106.8)^2+\tfrac34(118.4)^2}\ \text{nm}=115.6\ \text{nm}.
$$

Separate walks started at $60^\circ$ gave 300.7 nm and 115.1 nm.

## Part (c): the whole flux

**Question.** Show that for the cosine-law flux

$$
\langle z\rangle=\frac23R_p,\qquad
\operatorname{Var}z=\frac{R_p^2}{18}+\frac{\sigma_L^2+\sigma_T^2}{2}.
$$

Identify the origin of each term in the variance, and examine the case without straggling.

**Model answer.** Average the fixed-angle moments over the arrivals. The mean is

$$
\langle z\rangle=R_p\langle\mu\rangle=\frac23R_p .
$$

Since $\langle\mu^2\rangle=1/2$, also $\langle1-\mu^2\rangle=1/2$, and

$$
\langle z^2\rangle=\frac12(R_p^2+\sigma_L^2)+\frac12\sigma_T^2 .
$$

Therefore

$$
\operatorname{Var}z=\frac{R_p^2}{2}+\frac{\sigma_L^2+\sigma_T^2}{2}-\frac{4R_p^2}{9}
=\frac{R_p^2}{18}+\frac{\sigma_L^2+\sigma_T^2}{2}.
$$

The first term is $R_p^2\operatorname{Var}\mu$. It is the variance of the mean depths $\mu R_p$ belonging to the different angles. The second is the average of the variance within each angle. The two kinds of straggling have equal weight because $\cos^2\theta$ and $\sin^2\theta$ both average to one half over this flux.

Without straggling, $\sigma_L=\sigma_T=0$ and every ion stops at $z=\mu R_p$. Changing variable from $\mu$ to $z$ gives the depth density

$$
p(z)=2\mu\frac{d\mu}{dz}=\frac{2z}{R_p^2},\qquad 0\le z\le R_p .
$$

The profile rises linearly and ends abruptly at $R_p$. Its standard deviation is $R_p/\sqrt{18}\approx0.24R_p$, so a spread in angle alone produces a broad profile. If instead $\sigma_L=\sigma_T=\sigma$, the variance is $R_p^2/18+\sigma^2$, and straggling outweighs the angular term once $\sigma$ exceeds about $0.24R_p$.

The walk of part (b) was repeated with the sampled arrivals of part (a). From its normal-incidence moments the formulas predict a mean of 401.1 nm and a standard deviation of 181.2 nm; the walks gave 400.8 nm and 181.7 nm. All stopping points were included, even those above the surface.

## Part (d): protons entering gallium nitride

**Question.** Protons of 100 keV from an isotropic space-radiation field reach a bare GaN surface. Take the rough values $R_p=600$ nm, $\sigma_L=110$ nm and $\sigma_T=130$ nm. Find the mean and standard deviation of the depth. How does the latter change if $R_p$ itself varies between ions with a standard deviation of 60 nm, independently of angle, while $\sigma_L$ and $\sigma_T$ are held fixed?

**Model answer.** The mean depth is

$$
\langle z\rangle=\frac23(600\ \text{nm})=400\ \text{nm}=0.40\ \mu\text{m}.
$$

The two parts of the variance are

$$
\frac{(600)^2}{18}=20\,000\ \text{nm}^2,\qquad
\frac{(110)^2+(130)^2}{2}=\frac{12\,100+16\,900}{2}=14\,500\ \text{nm}^2 .
$$

Their sum is $34\,500\ \text{nm}^2$, and the standard deviation is 186 nm, or 0.19 µm. The angular term supplies 58% of the variance. Compared with a normal beam of the same energy, the profile is centred one third nearer the surface, and its standard deviation is 186 nm instead of 110 nm.

Using the radial variance $2\sigma_T^2$ in place of $\sigma_T^2$ would give 207 nm, about 12% above the correct result. Weighting solid angles equally would put the mean at 300 nm, which is 25% too low.

For a variable range, let $\bar R$ be the mean of $R_p$ and $V_R$ its variance, so that $\langle R_p^2\rangle=\bar R^2+V_R$. Because range and angle are independent, $\langle z\rangle=\frac23\bar R$ and

$$
\operatorname{Var}z=\frac12(\bar R^2+V_R+\sigma_L^2+\sigma_T^2)-\frac49\bar R^2
=\frac{\bar R^2}{18}+\frac{\sigma_L^2+\sigma_T^2+V_R}{2}.
$$

The addition is $(60)^2/2=1800\ \text{nm}^2$. The standard deviation becomes $\sqrt{36\,300}\ \text{nm}\approx191$ nm, an increase of about 3%.

## Part (e): is surface escape negligible?

**Question.** Find the fraction of stopping points that the unbounded-medium calculation places above the surface. Give its leading form for small spreads and evaluate it for part (d). Why can a small loss have a larger relative effect on the width of the profile?

**Model answer.** Consider first a displacement with $X>0$. The stopping point can lie outside if $Y<0$, and does so when $\mu X<\nu|Y|$. Both sides are non-negative, so squaring preserves the inequality:

$$
\mu^2X^2<(1-\mu^2)Y^2
\quad\Longrightarrow\quad
\mu^2<q,\qquad q=\frac{Y^2}{X^2+Y^2}.
$$

The probability of this under the cosine law is

$$
\int_0^{\sqrt q}2\mu\,d\mu=q .
$$

By symmetry half the displacements have $Y<0$, so the outside probability for given $X>0$ and $|Y|$ is $q/2$. If $X<0$, a point with $Y<0$ is outside for every angle, while one with $Y>0$ is outside when $\mu^2>q$, with probability $1-q$. The average is then $1-q/2$.

When both spreads are much smaller than $R_p$, negative $X$ can be neglected and $X^2+Y^2$ replaced by $R_p^2$. To leading order

$$
f_{\rm out}\approx\frac{\langle Y^2\rangle}{2R_p^2}=\frac{\sigma_T^2}{2R_p^2}.
$$

For part (d) this is $16\,900/720\,000=2.3\%$. Numerical integration for Gaussian displacements with the same moments also gives 2.3% after rounding.

The fraction does not vanish for any nonzero lateral spread, because the flux always contains grazing ions. Negligible escape is thus an approximation that requires $\sigma_T\ll R_p$. If $\sigma_T$ were half of $R_p$, the leading expression would give $1/8$. It overestimates there: Gaussian displacements with the $R_p$ and $\sigma_L$ of part (d) give about 8%. Either way the unbounded-medium moments could not be trusted.

A real ion is also lost if it leaves the target and would have turned back in the imaginary medium. In the random walk, 1.86% of the end points lay outside. This agrees with the value predicted from the normal-incidence end points by the formulas in $q$, within a sampling noise of a few hundredths of a percentage point. The fraction that crossed the surface at any time was 2.20%. Removing those walks changed the moments as follows:

| Walks counted | Mean depth | Standard deviation |
|---|---:|---:|
| all | 400.8 nm | 181.7 nm |
| those never crossing | 410.8 nm | 170.4 nm |

The mean rises by 2.5% and the standard deviation falls by 6%, relative to all walks. The reason is the position of the lost group. If a fraction $f$ with mean depth $m_{\rm lost}$ is removed, the overall mean satisfies

$$
400.8\ \text{nm}=(1-f)(410.8\ \text{nm})+f\,m_{\rm lost}.
$$

With $f=0.022$ this gives $m_{\rm lost}\approx-40$ nm. The lost group lies about 450 nm from the mean of the others. The separation of two groups contributes $f(1-f)$ times its square to the total variance, here roughly $4400\ \text{nm}^2$ out of $(181.7)^2\approx33\,000\ \text{nm}^2$. A loss of 2% can therefore matter more for the width than its size suggests.

The same holds for the inputs of part (d). With Gaussian displacements, removing only the stopping points above the surface changes the mean from 400 nm to about 411 nm and the standard deviation from 186 nm to about 173 nm. The width found in part (d) is thus about 7% larger than that of the stopping points inside the target. For real protons the excess can be well above 7%: those that cross the surface and would have turned back are lost too, and Gaussian displacements leave out the rare scatterings through large angles.

## Part (f): the crystal and the real device

**Question.** GaN is crystalline. Estimate the fraction of protons that arrive nearly parallel to one of the three families of a-planes, which stand perpendicular to a c-plane surface. Use $a=0.32$ nm, $c=0.52$ nm, two GaN pairs per hexagonal cell and a plane spacing $a/2$. Represent each atom by a screened Coulomb potential with screening length $a_Z=0.8853\,a_B Z^{-1/3}$, where $a_B=0.0529$ nm. Then judge the result of part (d).

**Model answer.** A proton moving almost parallel to an atomic plane feels the potential averaged over that plane. With $K=e^2/4\pi\varepsilon_0=1.44$ eV nm, an atom of atomic number $Z$ gives the potential energy $(KZ/r)e^{-r/a_Z}$. Let $n_s$ be the number of such atoms per unit plane area. At distance $y$ from the plane, with $r^2=y^2+\rho^2$ and hence $\rho\,d\rho=r\,dr$, the average is

$$
U(y)=n_s\int_0^\infty\frac{KZ}{r}e^{-r/a_Z}\,2\pi\rho\,d\rho
=2\pi n_sKZ\int_y^\infty e^{-r/a_Z}dr
=2\pi n_sKZa_Z\,e^{-y/a_Z}.
$$

A proton at angle $\psi$ to the plane has kinetic energy $E\sin^2\psi\approx E\psi^2$ in the perpendicular motion. If the neighbouring planes are neglected, the plane can turn it back when this energy is less than $U(0)$. Adding the Ga and N contributions gives the critical angle

$$
\psi_c=\left[\frac{2\pi K n_s\,(31a_{\rm Ga}+7a_{\rm N})}{E}\right]^{1/2}.
$$

The cell volume is $\frac{\sqrt3}{2}a^2c=0.0461\ \text{nm}^3$. The density of pairs is therefore $43.4\ \text{nm}^{-3}$, and $n_s=43.4\times0.16=6.9\ \text{nm}^{-2}$. The bracketed sum of $Za_Z$ is 0.634 nm, so $U(0)\approx40$ eV. At $E=10^5$ eV, $\psi_c\approx0.020$ rad, or $1.1^\circ$. The neighbouring planes lower the barrier only to about 39 eV. The choice of screening matters more: the Molière screening function with the same $a_Z$, neighbouring planes included, gives a barrier of about 47 eV and an angle of about $1.2^\circ$. All these values are for atoms at rest. Thermal displacements of 0.005 to 0.007 nm (root mean square, along the plane normal) would lower the barriers by roughly 17 to 27%, and the angles by about half that percentage. The count below uses the angle for atoms at rest.

To count the arrivals, project each unit direction vector onto the surface. Its components are $u_x=\sin\theta\cos\phi$ and $u_y=\sin\theta\sin\phi$, and

$$
du_x\,du_y=\sin\theta\,d(\sin\theta)\,d\phi=\cos\theta\,d\Omega .
$$

A cosine-law flux thus fills the unit disc uniformly. Directions within $\psi_c$ of one vertical plane form a strip through the centre, of width $2\psi_c$ and length nearly 2. Divided by the disc area $\pi$, this gives

$$
\frac{4\psi_c}{\pi}\approx2.5\%.
$$

The three families together cover 7.4% of the sampled arrivals; the strips overlap near the centre.

This is a measure of alignment, not a prediction of the channelled fraction. Some aligned protons enter close to atoms and are scattered out, and others leave the channel later. Further planes and axes have been omitted. If the aligned protons stopped deeper by an average distance $D$, the mean of the whole profile would rise by $0.074D$. This equals the 10 nm shift caused by escape in the walk when $D$ is about 135 nm. A value as large as $D=400$ nm would give about 30 nm, but it is optimistic. The aligned arrivals have a mean cosine of about 0.78, so their range along the incident direction would have to grow by about 510 nm on average, which is nearly a doubling. Which of the two shifts is larger is not settled by this estimate.

The ranges in part (d) are rough inputs of the size expected for such protons, not results of a stopping calculation for GaN, and they may be off by some tens of percent, so even the second figure of the mean, 0.40 µm, is uncertain. A real radiation field has a continuous energy spectrum and may be anisotropic. Averages over energy must then include the variation of $\sigma_L$ and $\sigma_T$ as well as that of $R_p$. A real device may also carry metal or dielectric on its surface. If such a layer stopped protons like 100 nm of GaN, a proton ending in the semiconductor would lie 100 nm nearer the GaN interface than the calculated depth, and some protons would stop in the layer. The flux formula also does not describe a collimated implanter beam. The fixed-angle result of part (b) can serve there if the beam is tilted away from channelling directions, which include the surface normal of c-plane GaN, and is not close to grazing incidence. At $80^\circ$, Gaussian displacements with the inputs of part (d) already place 21% of the stopping points above the surface.

## Computed results

```
ARRIVALS COUNTED FROM AN ISOTROPIC GAS
Number of arrivals used: 150000
Mean cosine: 0.6669
Mean squared cosine: 0.5004
RANDOM-WALK TEST
Normal incidence, mean depth: 601.6 nm
Normal incidence, longitudinal SD: 106.8 nm
Normal incidence, single-axis lateral SD: 118.4 nm
60 degrees, mean depth, walk: 300.7 nm
60 degrees, mean depth, formula: 300.8 nm
60 degrees, depth SD, walk: 115.1 nm
60 degrees, depth SD, formula: 115.6 nm
Cosine law, mean depth, walk: 400.8 nm
Cosine law, mean depth, formula: 401.1 nm
Cosine law, depth SD, walk: 181.7 nm
Cosine law, depth SD, formula: 181.2 nm
WORKED EXAMPLE: PROTONS IN GaN, ROUGH INPUTS
Proton energy: 100 keV
Projected range Rp: 600 nm
Longitudinal SD: 110 nm
Single-axis lateral SD: 130 nm
Mean depth: 400.0 nm
Angular part of variance: 20000 nm^2
Straggling part of variance: 14500 nm^2
Total depth variance: 34500 nm^2
Depth SD: 185.7 nm
Angular share of variance: 58.0 %
Mean if solid angle is weighted uniformly: 300.0 nm
SD if radial lateral variance is misused: 207.2 nm
NEGLECTED EFFECTS
Outside fraction, leading estimate: 2.35 %
Outside fraction, Gaussian model: 2.26 %
Outside fraction, walk end points: 1.86 %
Outside fraction, from normal run: 1.86 %
Walks that ever cross the surface: 2.20 %
Mean depth of walks never crossing: 410.8 nm
Depth SD of walks never crossing: 170.4 nm
Range spread assumed (SD): 60 nm
Example depth SD with range spread: 190.5 nm
GaN lattice constant a, rough: 0.32 nm
GaN lattice constant c, rough: 0.52 nm
Planar critical angle, a-planes: 1.14 degrees
Arrivals aligned with one a-plane: 2.5 %
Arrivals aligned with any a-plane: 7.4 %
```
